**Testing the 9-3 wall potential against direct integration**

The program tests $V(z)=\frac{2\pi}{3}\rho\sigma^3\epsilon\left[\frac{2}{15}(\sigma/z)^9-(\sigma/z)^3\right]$ and its minimum at $z_m=(2/5)^{1/6}\sigma$. Here $z$ is the height above the continuum edge, $\rho$ is the site density, and $\epsilon$ and $\sigma$ are the depth and zero-crossing distance of the Lennard-Jones pair energy. It integrates the pair energy numerically over the half-space and asserts agreement with the formulas for the potential, the position and depth of the minimum, the zero and the curvature. It also asserts the 10-4 energy of one plane, the placement of the edge half a spacing above the top plane for closely and evenly spaced planes of equal density, and the agreement of a laterally averaged atomic lattice with a stack of planes. For rough parameters in the regime of silane on cold CaF$_2$(111), the output gives $z_m=0.300$ nm and a depth of 45.5 meV. Fluorine lattice sums give depths from 48 to 72 meV at three surface positions, so the smooth wall misses a large lateral variation. Estimates of calcium dispersion, ionic induction, three-body energy, zero-point motion and thermal motion are printed as well.

## Program and output

```python
# RESULT UNDER TEST
# A Lennard-Jones 12-6 pair energy, summed over a uniform half-space, gives
#   V(z) = (2 pi/3) rho sigma^3 epsilon [(2/15)(sigma/z)^9 - (sigma/z)^3]
# with its only minimum at z = (2/5)^(1/6) sigma.
# z: height above the continuum edge; rho: site density of the solid;
# epsilon, sigma: depth and zero-crossing distance of the pair energy.
# Lengths are in nm and energies in eV unless a name says otherwise.
# Example: rough parameters in the regime of silane on cold CaF2(111).
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, dblquad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar
from scipy.spatial.distance import pdist

# Rough, round input parameters
sigma = 0.35
epsilon = 0.010
cubic_constant = 0.55
mass_u = 32.0
alpha_molecule = 5.0e-3     # polarizability volumes, nm^3
alpha_fluorine = 1.0e-3
alpha_calcium = 0.5e-3
temperature_cold = 100.0
temperature_room = 300.0

site_spacing = cubic_constant / 2
rho = 1 / site_spacing**3
plane_spacing = site_spacing / np.sqrt(3)
c6 = 4 * epsilon * sigma**6
boltzmann = const.k / const.e


def repulsion(r):
    return 4 * epsilon * (sigma / r)**12


def attraction(r):
    return -4 * epsilon * (sigma / r)**6


def pair(r):
    return repulsion(r) + attraction(r)


def half_space(energy, z):
    """Direct volume integral in spherical coordinates about the molecule.
    w = 1/r and u = cosine of the angle from the inward surface normal."""
    value, _ = dblquad(lambda w, u: 2 * np.pi * rho * energy(1 / w) / w**4,
                       0, 1, 0, lambda u: u / z,
                       epsabs=1e-12, epsrel=1e-10)
    return value


def wall(z):
    x = sigma / z
    return 2*np.pi/3 * rho * sigma**3 * epsilon * (2/15 * x**9 - x**3)


def layer(h, spacing):
    return 4*np.pi*epsilon*rho*spacing * (
        sigma**12 / (5*h**10) - sigma**6 / (2*h**4))


def stack(height, spacing):
    """Smeared planes; height is measured from the top plane."""
    number = int(60 / spacing)
    return np.sum(layer(height + spacing*np.arange(number), spacing))


# Continuum result: direct integral against derived formula
sample_heights = np.array([0.25, 0.30, 0.35, 0.50, 1.00])
direct_values = np.array([half_space(pair, z) for z in sample_heights])
assert np.allclose(direct_values, wall(sample_heights), rtol=1e-7, atol=1e-10)

for h in (0.30, 0.40, 0.70):
    ring_sum = quad(lambda R: 2*np.pi*R*rho*plane_spacing
                    * pair(np.hypot(R, h)), 0, np.inf,
                    epsabs=1e-12, epsrel=1e-9)[0]
    assert np.isclose(ring_sum, layer(h, plane_spacing), rtol=1e-6, atol=1e-9)

z_min = (2/5)**(1/6) * sigma
depth = 2*np.sqrt(10)*np.pi/9 * rho*sigma**3*epsilon
z_zero = (2/15)**(1/6) * sigma
curvature = 27 * depth / z_min**2
direct_min = minimize_scalar(lambda z: half_space(pair, z),
                             bounds=(0.6*sigma, 1.5*sigma), method="bounded",
                             options={"xatol": 1e-9})
assert abs(direct_min.x / z_min - 1) < 1e-5
assert abs(-direct_min.fun / depth - 1) < 1e-7
direct_zero = brentq(lambda z: half_space(pair, z), 0.6*sigma, 0.8*sigma)
assert abs(direct_zero / z_zero - 1) < 1e-7
step = 1e-3
direct_curvature = (half_space(pair, z_min+step) + half_space(pair, z_min-step)
                    - 2*half_space(pair, z_min)) / step**2
assert abs(direct_curvature / curvature - 1) < 1e-3
scan = [half_space(pair, z) for z in np.linspace(0.5, 4, 40)*sigma]
slope_signs = np.sign(np.diff(scan))
assert slope_signs[0] < 0 and slope_signs[-1] > 0
assert np.count_nonzero(np.diff(slope_signs)) == 1
repulsive_part = half_space(repulsion, z_min)
attractive_part = half_space(attraction, z_min)
assert abs(-repulsive_part / attractive_part - 1/3) < 1e-7

# Edge convention: second-order error if shifted, first-order if unshifted
test_z = 1.2 * sigma
shifted = [stack(test_z + d/2, d) - wall(test_z) for d in (0.04, 0.02)]
unshifted = [stack(test_z, d) - wall(test_z) for d in (0.04, 0.02)]
shifted_ratio = shifted[0] / shifted[1]
unshifted_ratio = unshifted[0] / unshifted[1]
assert abs(shifted_ratio - 4) < 0.15
assert abs(unshifted_ratio - 2) < 0.2

# Separate planes at the real spacing
stack_min = minimize_scalar(lambda h: stack(h, plane_spacing),
                            bounds=(0.25, 0.70), method="bounded",
                            options={"xatol": 1e-8})

# Atomic lattice: fluorine is simple cubic; calcium fills alternate cubes
axis = np.arange(-22, 23)
indices = np.array(np.meshgrid(axis, axis, axis, indexing="ij")).reshape(3, -1).T
index_sum = indices.sum(axis=1)
fluorine = site_spacing * indices[index_sum <= 0]
calcium = site_spacing * (indices[(index_sum <= -2)
                                  & (index_sum % 2 == 0)] + 0.5)
fluorine = fluorine[np.linalg.norm(fluorine, axis=1) < 5]
calcium = calcium[np.linalg.norm(calcium, axis=1) < 5]
normal = np.ones(3) / np.sqrt(3)
mesh_1 = site_spacing * np.array([1., -1., 0.])
mesh_2 = site_spacing * np.array([0., 1., -1.])
sites = {
    "above top F": np.zeros(3),
    "above second-plane F": site_spacing*np.array([-2., 1., 1.])/3,
    "above Ca": site_spacing*np.array([-1., -1., 2.])/3,
}


def lattice_energy(position):
    return np.sum(pair(np.linalg.norm(fluorine - position, axis=1)))


average_height = 0.40
lateral_mean = np.mean([
    lattice_energy(average_height*normal + i/6*mesh_1 + j/6*mesh_2)
    for i in range(6) for j in range(6)])
stack_at_average = stack(average_height, plane_spacing)
# The tolerance covers the attractive tail beyond the 5 nm cutoff.
assert abs(lateral_mean - stack_at_average) < 2e-4

site_results = {}
for name, lateral in sites.items():
    found = minimize_scalar(lambda h: lattice_energy(lateral + h*normal),
                            bounds=(0.20, 0.70), method="bounded",
                            options={"xatol": 1e-7})
    assert 0.21 < found.x < 0.69
    site_results[name] = (found.x, -found.fun)
best_site = max(site_results, key=lambda name: site_results[name][1])
best_position = sites[best_site] + site_results[best_site][0]*normal
site_depths = [value[1] for value in site_results.values()]
corrugation = max(site_depths) - min(site_depths)

# Calcium attraction, scaled from fluorine by polarizability
calcium_energy = -c6 * alpha_calcium/alpha_fluorine * np.sum(
    np.linalg.norm(calcium - best_position, axis=1)**-6)

# Ionic field from neutral, inversion-symmetric units of each F-Ca-F layer
coulomb = const.e / (4*np.pi*const.epsilon_0) * 1e9     # V nm
upper = site_spacing/2 * np.array([[1., 1., -1.], [1., -1., 1.], [-1., 1., 1.]])
unit_offsets = np.vstack([np.zeros((1, 3)), upper, -upper])
unit_charges = np.array([2.] + [-1/3]*6)
mesh_axis = np.arange(-60, 61)
m, n = np.meshgrid(mesh_axis, mesh_axis, indexing="ij")
mesh_points = m.reshape(-1, 1)*mesh_1 + n.reshape(-1, 1)*mesh_2


def ionic_field(position, radius):
    field = np.zeros(3)
    for depth_index in range(4):
        centres = (mesh_points + site_spacing*np.array([-.5, -.5, .5])
                   + depth_index*site_spacing*np.array([-1., -1., 0.]))
        difference = centres - position
        lateral = difference - np.outer(difference @ normal, normal)
        centres = centres[np.linalg.norm(lateral, axis=1) < radius]
        for charge, offset in zip(unit_charges, unit_offsets):
            vectors = position - centres - offset
            distances = np.linalg.norm(vectors, axis=1)
            field += coulomb*charge*np.sum(vectors/distances[:, None]**3, axis=0)
    return np.linalg.norm(field)


fields = []
for name, lateral in sites.items():
    position = lateral + site_results[name][0]*normal
    large_field = ionic_field(position, 15)
    assert abs(large_field - ionic_field(position, 10)) < 0.02
    fields.append(large_field)
largest_field = max(fields)
induction_energy = -alpha_molecule * largest_field**2 / (2*coulomb)


# Three-body dispersion; equal excitation energies give c9 = 3 alpha_F c6/4
def three_body(position, cutoff):
    relative = fluorine - position
    distance = np.linalg.norm(relative, axis=1)
    keep = distance < cutoff
    relative, distance = relative[keep], distance[keep]
    i, j = np.triu_indices(len(distance), 1)
    a2, b2, c2 = distance[i]**2, distance[j]**2, pdist(relative)**2
    cosines = (a2+b2-c2)*(a2+c2-b2)*(b2+c2-a2) / (8*a2*b2*c2)
    return 0.75*alpha_fluorine*c6*np.sum((1+3*cosines)/(a2*b2*c2)**1.5)


triple_energy = three_body(best_position, 2.4)
assert abs(triple_energy - three_body(best_position, 1.6)) < 3e-4

# Motion normal to the surface in the continuum potential
mass = mass_u * const.atomic_mass
kinetic = const.hbar**2 / (2*mass) / const.e * 1e18     # eV nm^2
harmonic_zero_point = 0.5*np.sqrt(2*kinetic*curvature)
grid = np.linspace(0.20, 1.20, 1601)
dz = grid[1] - grid[0]
levels = eigh_tridiagonal(2*kinetic/dz**2 + wall(grid),
                          -kinetic/dz**2*np.ones(len(grid)-1),
                          select="i", select_range=(0, 0), eigvals_only=True)
zero_point = levels[0] + depth
assert abs(zero_point/harmonic_zero_point - 1) < 0.05
kt_cold = boltzmann*temperature_cold
kt_room = boltzmann*temperature_room
weight = quad(lambda z: np.exp(-wall(z)/kt_cold), 0.20, 1.0, limit=200)[0]
mean_height = quad(lambda z: z*np.exp(-wall(z)/kt_cold), 0.20, 1.0,
                   limit=200)[0] / weight


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("Pair length sigma (input)", sigma, "nm", 3)
show("Pair depth epsilon (input)", 1e3*epsilon, "meV", 1)
show("CaF2 cubic constant (rough input)", cubic_constant, "nm", 2)
show("Molecular mass (rough input)", mass_u, "u", 0)
show("Molecule polarizability volume (rough input)", alpha_molecule, "nm^3")
show("F polarizability volume (rough input)", alpha_fluorine, "nm^3")
show("Ca polarizability volume (rough input)", alpha_calcium, "nm^3")
show("Fluorine site density", rho, "nm^-3", 2)
show("Fluorine plane spacing d", plane_spacing, "nm")
show("rho sigma^3", rho*sigma**3)
show("Energy prefactor (2 pi/3) rho sigma^3 epsilon",
     1e3*2*np.pi/3*rho*sigma**3*epsilon, "meV", 3)
for z, value in zip(sample_heights, direct_values):
    print(f"V at z = {z:.2f} nm: direct {1e3*value:.4f}, "
          f"formula {1e3*wall(z):.4f} meV")
show("Minimum z_m/sigma from formula", z_min/sigma, digits=6)
show("Minimum z_m/sigma from direct integral", direct_min.x/sigma, digits=6)
show("Minimum height z_m", z_min, "nm")
show("Well depth D", 1e3*depth, "meV", 3)
show("Well depth D converted", depth*const.e*const.N_A/1e3, "kJ/mol", 3)
show("Repulsive part at minimum", 1e3*repulsive_part, "meV", 3)
show("Attractive part at minimum", 1e3*attractive_part, "meV", 3)
show("Zero of V", z_zero, "nm")
show("Curvature at minimum", curvature, "eV/nm^2", 3)
show("Pair minimum distance", 2**(1/6)*sigma, "nm")
show("Error ratio on halving d, edge shifted by d/2", shifted_ratio, digits=3)
show("Error ratio on halving d, edge on top plane", unshifted_ratio, digits=3)
show("Continuum minimum above top F plane", z_min+plane_spacing/2, "nm")
show("Layer-stack minimum above top F plane", stack_min.x, "nm")
show("Layer-stack well depth", -1e3*stack_min.fun, "meV", 3)
show("Lattice lateral mean at 0.40 nm", 1e3*lateral_mean, "meV", 3)
show("Layer stack at 0.40 nm", 1e3*stack_at_average, "meV", 3)
for name, (height, site_depth) in site_results.items():
    print(f"F lattice, {name}: height {height:.4f} nm, "
          f"depth {1e3*site_depth:.3f} meV")
print("Deepest F-lattice site:", best_site)
show("Spread of the three site depths", 1e3*corrugation, "meV", 3)
show("Added Ca dispersion at deepest F-lattice site", 1e3*calcium_energy, "meV", 3)
show("Largest ionic field at the three sites", largest_field, "V/nm")
show("Point-molecule induction energy in that field", 1e3*induction_energy, "meV", 4)
show("Three-body energy at deepest F-lattice site", 1e3*triple_energy, "meV", 3)
show("Zero-point energy, harmonic", 1e3*harmonic_zero_point, "meV", 3)
show("Zero-point energy, numerical", 1e3*zero_point, "meV", 3)
show("Mean height at 100 K, range 0.20 to 1.00 nm", mean_height, "nm")
show("Thermal energy at 100 K", 1e3*kt_cold, "meV", 3)
show("Thermal energy at 300 K", 1e3*kt_room, "meV", 3)
show("D/kT at 100 K", depth/kt_cold, digits=3)
show("D/kT at 300 K", depth/kt_room, digits=3)
print("all tests passed")
```

It prints:

```
Pair length sigma (input): 0.350 nm
Pair depth epsilon (input): 10.0 meV
CaF2 cubic constant (rough input): 0.55 nm
Molecular mass (rough input): 32 u
Molecule polarizability volume (rough input): 0.0050 nm^3
F polarizability volume (rough input): 0.0010 nm^3
Ca polarizability volume (rough input): 0.0005 nm^3
Fluorine site density: 48.08 nm^-3
Fluorine plane spacing d: 0.1588 nm
rho sigma^3: 2.0616
Energy prefactor (2 pi/3) rho sigma^3 epsilon: 43.178 meV
V at z = 0.25 nm: direct 0.4666, formula 0.4666 meV
V at z = 0.30 nm: direct -45.5126, formula -45.5126 meV
V at z = 0.35 nm: direct -37.4211, formula -37.4211 meV
V at z = 0.50 nm: direct -14.5778, formula -14.5778 meV
V at z = 1.00 nm: direct -1.8508, formula -1.8508 meV
Minimum z_m/sigma from formula: 0.858374
Minimum z_m/sigma from direct integral: 0.858374
Minimum height z_m: 0.3004 nm
Well depth D: 45.514 meV
Well depth D converted: 4.391 kJ/mol
Repulsive part at minimum: 22.757 meV
Attractive part at minimum: -68.271 meV
Zero of V: 0.2502 nm
Curvature at minimum: 13.615 eV/nm^2
Pair minimum distance: 0.3929 nm
Error ratio on halving d, edge shifted by d/2: 4.013
Error ratio on halving d, edge on top plane: 2.048
Continuum minimum above top F plane: 0.3798 nm
Layer-stack minimum above top F plane: 0.3400 nm
Layer-stack well depth: 57.335 meV
Lattice lateral mean at 0.40 nm: -43.931 meV
Layer stack at 0.40 nm: -43.981 meV
F lattice, above top F: height 0.3667 nm, depth 48.135 meV
F lattice, above second-plane F: height 0.3034 nm, depth 72.078 meV
F lattice, above Ca: height 0.3034 nm, depth 71.954 meV
Deepest F-lattice site: above second-plane F
Spread of the three site depths: 23.943 meV
Added Ca dispersion at deepest F-lattice site: -22.305 meV
Largest ionic field at the three sites: 1.3992 V/nm
Point-molecule induction energy in that field: -3.3992 meV
Three-body energy at deepest F-lattice site: 6.036 meV
Zero-point energy, harmonic: 2.109 meV
Zero-point energy, numerical: 2.075 meV
Mean height at 100 K, range 0.20 to 1.00 nm: 0.3495 nm
Thermal energy at 100 K: 8.617 meV
Thermal energy at 300 K: 25.852 meV
D/kT at 100 K: 5.282
D/kT at 300 K: 1.761
all tests passed
```
